# Why delayed channel heating can make GaN intermodulation sidebands unequal

**Question.** A GaN amplifier receives two equal tones at \(\omega_1<\omega_2\). Third-order distortion appears at \(2\omega_1-\omega_2\) and \(2\omega_2-\omega_1\), and the two products differ in size. The channel heats and cools at the spacing \(\Omega=\omega_2-\omega_1\), with a delay. Can this delay explain the inequality?

**Answer.** It can, but not alone. Two equal tones form a carrier whose amplitude beats at \(\Omega\). The dissipated power follows the beat, the temperature follows the power late, and the drain current falls as the channel warms. The gain on the rising side of a beat therefore differs from that on the falling side.

This is still pure amplitude modulation. If the carrier phase stays fixed, the output envelope is a real function of time multiplied by a constant phase factor. The Fourier components of a real function at \(+3\Omega/2\) and \(-3\Omega/2\) are complex conjugates, so they have equal size, however skewed the beat has become. Inequality needs a second ingredient: some distortion must be out of phase with the amplified tones. In the model below, a voltage-dependent gate capacitance supplies it.

## The signal and the static distortion

Phasors are peak values with time factor \(e^{+i\omega t}\), and \(\omega_c\) is the mean of the two tone frequencies. With amplitude \(A\) per tone and both phases zero at \(t=0\), the source voltage is \(\mathrm{Re}[S e^{i\omega_c t}]\), where

\[
S=A\left(e^{i\Omega t/2}+e^{-i\Omega t/2}\right)=2A\cos\frac{\Omega t}{2},\qquad
\frac{|S|^2}{2}=A^2(1+\cos\Omega t).
\]

The source drives the gate through a resistance \(R_s\). The gate charge is \(q=C_0v+c_3v^3/3\), and a parallel inductor tunes out \(C_0\) at \(\omega_c\). The input network is taken as flat over the tones and sidebands. For \(v=\mathrm{Re}[Ve^{i\omega_ct}]\), the carrier component of \(v^3\) is \(\tfrac34|V|^2V\), so the untuned charge is \(\tfrac14c_3|V|^2V\). Its current is \(i\omega_c\) times this, and it flows through \(R_s\):

\[
V=S-i\,\frac{\omega_cR_sc_3}{4}\,|S|^2S .
\]

On the right \(V\) has been replaced by \(S\), which is correct to third order in the drive. The factor \(i\) means that the carrier phase shifts with amplitude.

At the quiescent temperature the drain current is \(I_Q+g_1v+g_2v^2+g_3v^3\). Its carrier component is \(g_1V+\tfrac34g_3|V|^2V\). Inserting \(V\) gives \(g_1S+\gamma|S|^2S\), with

\[
\gamma=\frac34g_3-i\,\frac{g_1\omega_cR_sc_3}{4}.
\]

To find the sidebands, use \(\cos^3x=\tfrac34\cos x+\tfrac14\cos3x\):

\[
|S|^2S=8A^3\cos^3\frac{\Omega t}{2}=6A^3\cos\frac{\Omega t}{2}+2A^3\cos\frac{3\Omega t}{2}.
\]

The last term is \(A^3(e^{3i\Omega t/2}+e^{-3i\Omega t/2})\). Static distortion thus puts the same current, \(\gamma A^3\), on both sidebands.

## The delayed heating and its feedback

Let \(\theta\) be the channel temperature minus its quiescent value. I assume that the whole drain current is multiplied by \(1-\alpha\theta\). The supply voltage \(V_{DD}\) is stiff, the load is \(R_L\) around the carrier and a short at baseband and at harmonics, and the current does not depend on drain voltage.

The channel dissipates the supply power minus the radio-frequency power delivered to the load. Averaged over a carrier cycle,

\[
p=V_{DD}(1-\alpha\theta)\left(I_Q+\frac{g_2|S|^2}{2}\right)-\frac{R_Lg_1^2|S|^2}{2}(1-\alpha\theta)^2 .
\]

Since \(\theta\) is itself of order \(A^2\), products of \(\theta\) and \(|S|^2\) are of order \(A^4\) and are dropped. With \(P_Q=V_{DD}I_Q\),

\[
p-P_Q=\kappa\frac{|S|^2}{2}-\alpha P_Q\theta,\qquad \kappa=V_{DD}g_2-g_1^2R_L .
\]

The first part of \(\kappa\) is extra supply power drawn under drive; the second is power carried away to the load. Bias and load therefore decide whether the channel heats or cools at the crest of a beat.

Heat flow is described by a sum of relaxations,

\[
Z(\Omega)=\sum_n\frac{R_n}{1+i\Omega\tau_n},\qquad
\mathrm{Im}\,Z=-\sum_n\frac{R_n\Omega\tau_n}{1+\Omega^2\tau_n^2}<0 .
\]

Write the temperature ripple as \(\mathrm{Re}[\Theta e^{i\Omega t}]\). The power ripple has phasor \(\kappa A^2-\alpha P_Q\Theta\), so

\[
\Theta=Z(\kappa A^2-\alpha P_Q\Theta)\quad\Rightarrow\quad
\Theta=\kappa A^2Z_c,\qquad Z_c=\frac{Z}{1+\alpha P_QZ}.
\]

This is the phase-dependent current feedback: a warmer channel draws less current and heats less, but the correction arrives with the phase of \(Z\). Multiplying numerator and denominator by \(1+\alpha P_QZ^*\) gives

\[
Z_c=\frac{Z+\alpha P_Q|Z|^2}{|1+\alpha P_QZ|^2},\qquad
\mathrm{Im}\,Z_c=\frac{\mathrm{Im}\,Z}{|1+\alpha P_QZ|^2}.
\]

The feedback changes the size of the lagging part but not its sign. For a single relaxation, \(Z_c=R/(1+\alpha P_QR+i\Omega\tau)\), whose lagging part is largest at \(\Omega\tau=1+\alpha P_QR\). The feedback makes the channel respond faster.

## How the two ingredients combine

To third order, heating changes the carrier current by \(-\alpha g_1\theta S\). The oscillating part of \(\theta\) is \(\tfrac12(\Theta e^{i\Omega t}+\Theta^*e^{-i\Omega t})\). Its first term lifts the upper tone to the upper sideband; its second lowers the lower tone to the lower sideband. The added currents are \(-\tfrac12\alpha g_1A\Theta\) and \(-\tfrac12\alpha g_1A\Theta^*\). With \(h=\tfrac12\alpha g_1\kappa\),

\[
I_U=A^3(\gamma-hZ_c),\qquad I_L=A^3(\gamma-hZ_c^*).
\]

In the difference of the squared sizes, \(|\gamma|^2\) and \(h^2|Z_c|^2\) cancel. What remains is

\[
|I_U|^2-|I_L|^2=-2hA^6\,\mathrm{Re}\left[\gamma^*(Z_c-Z_c^*)\right].
\]

Because \(Z_c-Z_c^*=2i\,\mathrm{Im}\,Z_c\) and \(\mathrm{Re}(i\gamma^*)=\mathrm{Im}\,\gamma\),

\[
|I_U|^2-|I_L|^2=-4A^6h\,\mathrm{Im}(Z_c)\,\mathrm{Im}(\gamma).
\]

The inequality vanishes without heating (\(h=0\)), without lag (\(\mathrm{Im}\,Z_c=0\)), or without static phase distortion (\(\mathrm{Im}\,\gamma=0\)). It also vanishes for very slow beats, where the temperature keeps up, and for very fast ones, where it cannot respond.

## A numerical case

Take \(V_{DD}=28\) V, \(I_Q=100\) mA, a 3.5 GHz carrier, 10 kHz spacing and \(A=0.20\) V. The current coefficients are \(g_1=0.20\) A/V, \(g_2=0.10\) A/V² and \(g_3=0.004\) A/V³. The circuit has \(R_s=50\) Ω, \(R_L=40\) Ω, \(C_0=1.2\) pF and \(c_3=0.10\) pF/V², and \(\alpha=0.0025\) K⁻¹. The thermal resistances are 4, 6 and 5 K/W, with times of 0.1, 20 and 1000 µs.

The heating coefficient is \(\kappa=28(0.10)-(0.20)^2(40)=1.2\) W/V². The power ripple is \(1.2(0.20)^2\) W = 48 mW. With \(Z_c=6.115-2.776i\) K/W, the temperature ripple is 322 mK and lags the beat by 24.4°.

The static coefficient is \(\gamma=3.000-5.498i\) mA/V³, and \(h=0.300\) mA W/(V³ K). Hence \(hZ_c=1.835-0.833i\) mA/V³. With \(A^3=0.008\) V³,

\[
I_U=0.008(1.165-4.665i)\ \text{mA}=9.32-37.32i\ \mu\text{A},
\]
\[
I_L=0.008(1.165-6.331i)\ \text{mA}=9.32-50.64i\ \mu\text{A}.
\]

The lagging heat cancels part of the capacitive distortion on the upper side and adds to it on the lower. The sizes are 38.5 and 51.5 µA, so **the upper sideband is 2.5 dB weaker**. Relative to the 40 mA tone current, the levels are −60.3 and −57.8 dBc.

These formulas were tested against a periodic solution that resolves the carrier and computes gate voltage, drain current, instantaneous power and temperature together. It uses the same \(Z\) but no envelope formula. Its carrier-to-spacing ratio was reduced to about 8000, keeping the gate reactances of 3.5 GHz and the thermal response of 10 kHz. It gives −2.53 dB at 0.20 V. At 0.05 V it also gives −2.53 dB, whereas the formula without current feedback gives −2.78 dB.

At 0.05 V, removing the heating, the lag or \(c_3\), one at a time, leaves less than 0.01 dB. Reversing \(c_3\) gives +2.54 dB; the formula gives the exact mirror image, +2.53 dB, and the small excess comes from the reduced carrier-to-spacing ratio. Raising \(R_L\) to 100 Ω, with all else fixed, makes \(\kappa=-1.2\) W/V² and gives +1.48 dB. The second reversal is not a mirror image, because \(-h\,\mathrm{Re}\,Z_c\) now adds to \(\mathrm{Re}\,\gamma\) and enlarges both sidebands.

The formula gives this dependence on spacing:

| Spacing (kHz) | Upper minus lower (dB) |
|---:|---:|
| 0.1 | −1.81 |
| 1 | −1.26 |
| 10 | −2.53 |
| 100 | −0.59 |
| 1000 | −1.46 |
| 10000 | −0.46 |

The variation is not monotonic because each relaxation lags most near \(\Omega\tau_n=1\), apart from the feedback shift. These conditions lie near 0.16, 8 and 1600 kHz.

## What a real transistor changes

The parameters are rough values for a 1 mm GaN-on-SiC transistor, except that the gate-drain capacitance is left out. Because \(g_1R_L=8\), its feedback is not small: 0.1 pF, with the input retuned, changes the result from −2.5 to about −1.8 dB. The common factor \(1-\alpha\theta\) leaves out any shift of the threshold voltage with temperature, which would change the thermal gain coefficient because \(g_2\) is not zero, and would also change the current feedback. A threshold that falls by 1 mV/K gives about −1.5 dB; one that falls by 3 mV/K reverses the sign, to about +0.5 dB. Simple diffusion estimates give 0.04 µs for 2 µm of GaN and 32 µs for 100 µm of SiC, of the same order as the two shorter thermal times. Two choices are special. The bias lies near a null of \(g_3\), which makes the small thermal term visible: at \(g_3=-0.02\) A/V³ the difference is only −0.25 dB, and at \(g_3=-0.05\) A/V³ only −0.05 dB. The drive is also far below normal full power: each tone delivers only \(\tfrac12(0.04)^2(40)\) W = 32 mW, and the drain peaks at 31 V. Nearer full power the third-order expansion cannot be relied on. Even here, a fifth-order coefficient of −0.01 A/V⁵ moves the result to −2.65 dB.

A gate second harmonic can also matter. A charge term \(c_2v^2/2\) with \(c_2=0.2\) pF/V changes the result to −1.65 dB. It acts through \(\gamma\): with heating switched off, the waveform solution gives \(\gamma=-1.92-6.76i\) mA/V³. Inserting this value in the sideband formula predicts −1.64 dB at 0.05 V, and the full waveform gives −1.63 dB.

The phase can also come from the heating itself. If \(C_0\) drifts by \(10^{-4}\) per kelvin, warming detunes the input and \(h\) becomes complex. With \(c_3=0\) this alone gives −1.12 dB. This value also relies on the null of \(g_3\): at \(g_3=-0.02\) A/V³ the difference is only 0.04 dB. What matters in general is the relative phase of the static and thermal responses.

Charge trapping is a competing memory. Assume a threshold shift of 5 mV per volt of peak drain voltage, which follows that voltage with a single 1 ms lag for both filling and emptying. (Traps that fill much faster than they empty need a separate calculation.) The estimated gain ripple at 10 kHz is then \(1.1\times10^{-4}\), against \(8.1\times10^{-4}\) from heating. Half this ripple times the 40 mA tone current is about 2.2 µA, a rough upper estimate of the change in each sideband. Under this assumption it could move the difference by at most about 0.9 dB at \(A=0.20\) V. The trap term grows as \(A^2\) while the sidebands grow as \(A^3\), so it matters more at weaker drive: at 0.05 V it moves the difference by about 2.8 dB. Only the lagging part of a ripple sets the inequality. At 1 kHz the two ripples are similar in size, but the lagging part from trapping is about 6.6 times that from heating, and at 0.20 V the difference moves from −1.26 to about −8.4 dB. At 0.1 kHz the ratio is about 13. The first two table entries therefore describe heating alone. The last two entries depend on the stiff supply, and at 10 MHz the input network is no longer quite flat, which alone moves −0.46 to −0.48 dB. With a drain feed of 100 nH and a gain that rises by 1% per volt of drain voltage, the supply ripple at 10 MHz would change the gain by about \(2.5\times10^{-4}\), against \(0.8\times10^{-4}\) from heating, and reverse the inequality, to about +1 dB; at 1 MHz the same feed moves −1.46 to about −1.3 dB. An unequal pair of sidebands is therefore not, by itself, proof of a thermal cause. The remaining values are in the numerical output.

## Computed results

```
supply 28 V, quiescent current 100 mA
carrier 3.5 GHz, spacing 10 kHz
source amplitude per tone 0.20 V, small test 0.05 V
g1 0.20 A/V, g2 0.10 A/V^2, g3 0.004 A/V^3
Rs 50 ohm, RL 40 ohm, C0 1.2 pF, c3 0.10 pF/V^2
alpha 0.0025 1/K
thermal resistances (K/W): [4. 6. 5.]
thermal times (us): [1.e-01 2.e+01 1.e+03]
diffusion time, 2 um GaN 0.037 us
diffusion time, 100 um SiC 31.9 us
quiescent power 2.80 W, rise 42.0 K
kappa 1.200 W/V^2, heat ripple 48.0 mW
Z open 6.327-3.028j K/W
Z closed 6.115-2.776j K/W
temperature ripple 322.4 mK, phase -24.4 deg
gamma 3.000 -5.498i mA/V^3
h 0.3000 mA W/(V^3 K)
lower sideband 9.32 -50.64i uA, size 51.49 uA
upper sideband 9.32 -37.32i uA, size 38.47 uA
tone current 40.0 mA; lower -57.81 dBc, upper -60.34 dBc
upper minus lower: law -2.533 dB, waveform -2.527 dB
small drive: waveform -2.532, closed -2.533, open -2.780 dB
spacing 0.1 kHz: upper minus lower -1.814 dB
spacing 1 kHz: upper minus lower -1.259 dB
spacing 10 kHz: upper minus lower -2.533 dB
spacing 100 kHz: upper minus lower -0.592 dB
spacing 1000 kHz: upper minus lower -1.464 dB
spacing 10000 kHz: upper minus lower -0.459 dB
no static phase 0.0000 dB, no heating -0.0011 dB, no lag 0.0048 dB
c3 reversed 2.537 dB
RL 100 ohm: kappa -1.20 W/V^2, 1.479 dB
c3 zero, C0 drift 1e-4 1/K: -1.116 dB
single relaxation 15 K/W, 20 us: loop gain 0.105
its lag peak: open 7.96 kHz, closed 8.79 kHz
with g5 -0.01 A/V^5: -2.646 dB
with c2 0.2 pF/V: -1.654 dB
c2 case, small drive: waveform -1.634, law with its gamma -1.637 dB
c2 case gamma -1.916 -6.758i mA/V^3
with c3 and C0 drift 1e-4 1/K: -2.516 dB
relative gain ripple: thermal 8.06e-04, trap estimate 1.08e-04, supply estimate 2.51e-07
peak drain voltage 31.2 V
```
